# Thickness Limit for a Hysteresis-Free Uniform Ferroelectric on Silicon Dioxide

## Problem

A ferroelectric film of thickness \(t\) lies on a silicon dioxide layer of thickness \(d=1\) nm and relative permittivity \(\kappa=3.9\). Metal plates cover both outer faces, and a voltage \(V\) is applied between them. The polarization \(P\) is uniform and normal to the layers. The field \(E\) in the film obeys the Landau law

\[
E=\alpha P+\beta P^3,\qquad \alpha=-1\times10^{9}\ \text{m/F},\qquad \beta>0 .
\]

There is no free charge at the inner interface.

1. For which film thicknesses does a slow voltage sweep show no hysteresis?
2. What is the largest such thickness for the given numbers?
3. By what factor does a 20 nm film change the small-signal capacitance at \(V=0\), compared with the same oxide alone?
4. Which neglected effects threaten the result?

The algebra uses atomic units, in which the vacuum permittivity is \(1/4\pi\). The numbers are in engineers' units.

## Hints

**Hint 1.** Two electrostatic conditions connect the fields in the two layers: the voltages add, and the normal displacement is continuous. Use them to write \(E\) in terms of \(P\) and \(V\).

**Hint 2.** The Landau law gives the field that a static \(P\) requires. If the actual field is larger, \(P\) grows. Ask how many resting values of \(P\) exist at a given \(V\).

**Hint 3.** A cubic with positive leading coefficient takes each value once if its slope is nowhere negative. Find where the slope is smallest.

**Hint 4.** The atomic unit of \(\alpha\) is the unit of field divided by the unit of polarization.

## Solution

### 1. The condition

Let \(F\) be the field in the oxide, with all fields and \(P\) counted positive from film to oxide. The voltage loop and Gauss's law give

\[
tE+dF=V,\qquad E+4\pi P=\kappa F .
\]

The left side of the second equation is the displacement in the film. Here \(P\) is the whole polarization, so no separate background permittivity appears. Insert \(F=(E+4\pi P)/\kappa\) into the first equation:

\[
\left(t+\frac d\kappa\right)E+\frac{4\pi d}{\kappa}P=V .
\]

Solving for \(E\) gives

\[
E=\frac{V}{t+d/\kappa}-NP,\qquad
N=\frac{4\pi d/\kappa}{t+d/\kappa}=\frac{4\pi d}{\kappa t+d}.
\]

The term \(-NP\) is the depolarizing field. It arises because the oxide keeps the plate charge away from the bound charge at the film surface.

For overdamped motion with friction \(\rho>0\), \(P\) changes in proportion to the difference between the actual and the required field:

\[
\rho\,\dot P=E-\alpha P-\beta P^3
=\frac{V}{t+d/\kappa}-g(P),\qquad g(P)=(\alpha+N)P+\beta P^3 .
\]

The slope \(g'(P)=\alpha+N+3\beta P^2\) is smallest at \(P=0\), since \(\beta>0\). There are two cases.

- If \(\alpha+N\ge0\), then \(g\) rises strictly from \(-\infty\) to \(+\infty\). Each voltage has one resting state, and \(P\) moves towards it from either side. A slow sweep passes through the same states in both directions.
- If \(\alpha+N<0\), there are three resting states at \(V=0\). The one at \(P=0\) is unstable, and the other two are stable. An upward sweep reaches \(V=0\) on the negative branch, which ends only at a positive voltage. A downward sweep arrives on the positive branch. This is hysteresis.

The condition is therefore \(N\ge|\alpha|\). Multiplying by the positive quantity \(\kappa t+d\) gives

\[
4\pi d\ge|\alpha|(\kappa t+d)
\quad\Longrightarrow\quad
t\le t_{\max}=\frac d\kappa\left(\frac{4\pi}{|\alpha|}-1\right).
\]

A positive limit requires \(|\alpha|<4\pi\). The limit is proportional to \(d\), because a thicker oxide strengthens the depolarizing field. It does not contain \(\beta\), but it does rely on \(\beta>0\). With \(\beta<0\) and a positive fifth-power term in the field law, the slope first falls as \(P\) leaves zero, so the limit is smaller.

### 2. The number

The atomic units of field and polarization are \(E_h/(ea_0)\) and \(e/a_0^2\), where \(E_h\) is the hartree and \(a_0\) the bohr. Their ratio is

\[
\frac{E_h/(ea_0)}{e/a_0^2}=\frac{E_ha_0}{e^2}=\frac1{4\pi\varepsilon_0},
\]

because \(E_h=e^2/(4\pi\varepsilon_0a_0)\). The value of \(\alpha\) in atomic units is thus \(4\pi\varepsilon_0\alpha_{\rm SI}=-0.11127\), and

\[
\frac{4\pi}{|\alpha|}=\frac1{\varepsilon_0|\alpha_{\rm SI}|}
=\frac{1}{8.85419\times10^{-12}\times10^{9}}=112.94 .
\]

The limit is

\[
t_{\max}=\frac{1\ \text{nm}}{3.9}\,(112.94-1)=28.7\ \text{nm},
\]

or 287 angstrom.

A shorter rule follows if the plate charge is set equal to \(P\), which drops the vacuum part of the displacement. Then \(V=t(\alpha P+\beta P^3)+4\pi dP/\kappa\). Its slope at \(P=0\) is non-negative for \(t\le4\pi d/(\kappa|\alpha|)\), which is 29.0 nm. The difference is \(d/\kappa=0.26\) nm, about 0.9% of the limit.

The convention for \(\alpha\) matters far more. The law used here belongs to an energy density \(\alpha P^2/2+\beta P^4/4\). If the quoted coefficient multiplies \(P^2\) without the factor one half, the field law starts with \(2\alpha P\), and the limit drops to 14.2 nm.

### 3. Capacitance below the limit

Let \(\sigma=P+E/4\pi\) be the plate charge per area. For a small signal about \(V=0\), \(E=\alpha P=-|\alpha|P\), so

\[
\sigma=P\left(1-\frac{|\alpha|}{4\pi}\right),\qquad
E=-\frac{|\alpha|\,\sigma}{1-|\alpha|/4\pi}
=-\frac{4\pi|\alpha|\,\sigma}{4\pi-|\alpha|}.
\]

The oxide field is \(F=4\pi\sigma/\kappa\). Adding the two voltages and dividing by \(\sigma\) gives

\[
\frac1C=\frac{4\pi d}{\kappa}-\frac{4\pi|\alpha|t}{4\pi-|\alpha|}
=\frac{4\pi d}{\kappa}\left[1-\frac{\kappa|\alpha|\,t}{d(4\pi-|\alpha|)}\right]
=\frac1{C_{\rm ox}}\left(1-\frac t{t_{\max}}\right).
\]

The last step uses \(t_{\max}=d(4\pi-|\alpha|)/(\kappa|\alpha|)\) and \(C_{\rm ox}=\kappa/(4\pi d)\). For \(t=20\) nm,

\[
\frac C{C_{\rm ox}}=\frac1{1-20/28.70}=3.30 .
\]

The oxide alone has 3.45 uF/cm2, and the stack has 11.4 uF/cm2. The film's voltage opposes that of the oxide, so less applied voltage is needed for a given charge. At \(t=t_{\max}\) the two cancel to first order, and the small-signal capacitance diverges. The curve is still single-valued there, because the cubic term remains.

### 4. What the uniform model leaves out

**The real case.** The parameters lie in the rough regime of ferroelectric hafnium zirconium oxide. Take a spontaneous polarization \(P_0=20\) uC/cm2. The bare film has \(E=0\) at \(P_0\), so \(\beta=|\alpha|/P_0^2\). The extremum of \(\alpha P+\beta P^3\) lies at \(|P|=P_0/\sqrt3\), and the coercive field is \(2|\alpha|P_0/(3\sqrt3)=0.77\) MV/cm. Real films show roughly 1 MV/cm, but their switching involves nucleation and domain walls, so this likeness does not establish the value of \(\alpha\). The meaning of \(P\) also matters. If \(\alpha\) describes only the switchable polarization on top of a background permittivity \(\epsilon_b\), the film displacement is \(\epsilon_bE+4\pi P\) and the limit becomes \((d/\kappa)(4\pi/|\alpha|-\epsilon_b)\). This is 23.8 nm for \(\epsilon_b=20\) and 21.3 nm for \(\epsilon_b=30\), and the gain of the 20 nm film rises from 3.3 to 6.2 and 17. Such films are often near 10 nm thick, well below the limit of the uniform model. They are also polycrystalline and can split into domains, which breaks the assumption of a uniform state. Variation 2 shows that, for narrow walls and an in-plane permittivity near 20, the uniform state can then become unstable even below 10 nm.

**Breakdown.** Take 10 MV/cm as a rough oxide strength. The plate charge is then \(\kappa\varepsilon_0F=3.45\) uC/cm2, far below \(P_0\), and the oxide carries 1.00 V. For the 20 nm film, solving \(\sigma=P+\varepsilon_0(\alpha P+\beta P^3)\) numerically for \(P\) and adding the film voltage gives an applied voltage of only 0.32 V. The amplification that raises the capacitance also brings breakdown closer.

**Leakage.** Suppose that the inner interface has metal-like states that can hold charge. Take a rough tunnel barrier \(\phi=3.1\) eV and an oxide mass \(m=0.5\) electron masses. The decay constant is \(\lambda=\sqrt{2m\phi}=6.38\) per nm. Each in-plane wavevector \(k\) contributes a conductance \(1/\pi\) (both spins) times \(e^{-2d\sqrt{\lambda^2+k^2}}\). With \(s^2=\lambda^2+k^2\), so that \(k\,dk=s\,ds\), the low-bias conductance per area is

\[
G=\frac1{2\pi^2}\int_\lambda^\infty s\,e^{-2ds}\,ds
=\frac{e^{-2\lambda d}}{2\pi^2}\left(\frac{\lambda}{2d}+\frac1{4d^2}\right).
\]

This gives \(1.2\times10^4\) S/cm2, an estimate that depends exponentially on \(d\) and \(\sqrt{m\phi}\).

Let \(q\) be the leaked charge per area at the interface. At \(V=0\) it adds to the bound charge, so \(E=-N(P+q)\). If \(P\) adjusts quickly, then \(-|\alpha|P=-N(P+q)\), which gives

\[
P=-\frac{Nq}{N-|\alpha|},\qquad E=-|\alpha|P=\frac{N|\alpha|\,q}{N-|\alpha|}.
\]

The current \(GdF\) leaves the interface through the oxide, and \(dF=-tE\). Hence

\[
\dot q=-GdF=GtE=\frac{q}{\tau},\qquad
\tau=\frac{1-|\alpha|/N}{Gt|\alpha|}.
\]

Below the limit \(\tau\) is positive, so the charge grows and the stabilized state is lost. For the 20 nm film \(\tau\) is about 0.12 ns. For this value of \(G\) it is a lower bound on the growth time, because friction in a real film can make \(P\) respond more slowly than that, and the charge then grows more slowly too. The conductance itself is only an order-of-magnitude estimate. The exact transmission of the same rectangular barrier between free-electron electrodes with a Fermi energy of 5 eV is about four times larger, which shortens \(\tau\) to about 0.03 ns. A decay constant reduced by the finite oxide gap would shorten it further. An interface without such states would not respond in this way.

**Temperature.** Assume that \(\alpha\) is proportional to \(T-T_c\), with a rough \(T_c=700\) K and the given \(\alpha\) at 300 K. With the oxide unchanged, the limit is 24.5 nm at 233 K and 33.6 nm at 358 K. In this model, the coldest operating temperature sets the design thickness.

## Variation 1: a film above the limit

*What polarization remains at \(V=0\) in a 35 nm film, and can the oxide bear it?*

The nonzero resting states satisfy \(\alpha+N+\beta P^2=0\). With \(\beta=|\alpha|/P_0^2\),

\[
P_r=P_0\sqrt{1-\frac N{|\alpha|}} .
\]

Here \(N/|\alpha|=112.94/(3.9\times35+1)=0.821\), so

\[
P_r=20\sqrt{1-0.8214}=8.45\ \text{uC/cm}^2 .
\]

At \(V=0\) the film field is \(-NP_r\), and the voltage loop gives \(F=tNP_r/d=24\) MV/cm. This is more than twice the rough strength assumed above. The uniform model predicts a loop, but on that assumption the oxide would fail before the loop could be completed.

## Variation 2: a polarization ripple

*Can domains destroy the uniform state at \(P=0\) below \(t_{\max}\)?*

Add a small ripple \(p\cos kx\) to the normal polarization, constant through the film. Let the in-plane background permittivity of the film be \(\epsilon_x\), and add a gradient energy density \(\tfrac12|\alpha|\xi^2(\partial_xP)^2\), where \(\xi\) is a length.

The ripple places a bound charge \(p\cos kx\) on the inner interface. Let the potential there be \(\varphi_0\cos kx\). It must vanish at both plates, so it varies as \(\sinh\) of the distance from the plate, with decay constant \(k\) in the oxide and \(k\sqrt{\epsilon_x}\) in the film. Gauss's law at the interface gives

\[
\varphi_0\left[\kappa k\coth kd+k\sqrt{\epsilon_x}\coth\!\left(k\sqrt{\epsilon_x}\,t\right)\right]=4\pi p .
\]

The mean electrostatic energy per area is \(p\varphi_0/4\), since \(\cos^2kx\) averages to one half. Define \(N_k=\varphi_0/(tp)\). The total energy change per area, to second order in \(p\), is

\[
\Delta U=\frac{tp^2}{4}\left(\alpha+|\alpha|\xi^2k^2+N_k\right).
\]

If the bracket is negative for some \(k\), the uniform state is unstable. As \(k\to0\), \(N_k\to N\), and the earlier condition returns. At finite \(k\), positive and negative bound charges partly cancel each other's stray field, so \(N_k<N\).

To see when this matters, use \(y\coth y\approx1+y^2/3\):

\[
N_k\approx N\left[1-\frac{k^2(\kappa d+\epsilon_xt)}{3(\kappa/d+1/t)}\right].
\]

At \(t=t_{\max}\), where \(N=|\alpha|\), the gradient energy outweighs this reduction if

\[
\xi^2\ge\frac{\kappa d+\epsilon_xt_{\max}}{3(\kappa/d+1/t_{\max})} .
\]

Small \(k\) decides the matter for this ripple. The function \(y\coth y\) is concave in \(y^2\), so \(N_k\) is convex in \(k^2\), and a bracket that starts with non-negative slope cannot fall later. The required \(\xi\) is 1.7 nm for \(\epsilon_x=1\) and 7.0 nm for \(\epsilon_x=20\).

Take instead \(\xi=0.5\) nm, an assumed value for narrow domain walls. Minimizing the bracket over \(k\) numerically, and finding the thickness at which the minimum reaches zero, gives:

- for \(\epsilon_x=1\), instability above 24.4 nm, with a ripple period of 7.2 nm;
- for \(\epsilon_x=20\), instability above 15.7 nm, with a ripple period of 6.1 nm.

These thicknesses are only upper bounds on the stability limit of the uniform state, because a ripple that also varies through the film can lower the energy further. To include such ripples, let \(P\) depend also on the distance \(z\) from the film's plate. Keep the same energy for gradients along \(x\), and neglect that for gradients along \(z\). At the edge of stability the film then acts as a medium with normal permittivity \(-\eta\), where

\[
\eta=\frac{4\pi}{|\alpha|(1-\xi^2k^2)}-1,\qquad k\xi<1 .
\]

Its potential varies as \(\sin qz\) with \(q=k\sqrt{\epsilon_x/\eta}\). Continuity of the normal displacement at the oxide gives the thickness at which this ripple becomes unstable:

\[
t(k)=\frac1q\arctan\!\left[\frac{\eta q\tanh kd}{\kappa k}\right].
\]

Minimizing over \(k\) lowers the limits to 13.5 nm for \(\epsilon_x=1\) and 3.6 nm for \(\epsilon_x=20\). A gradient energy along \(z\) with the same \(\xi\) would raise the second value only to about 3.7 nm. In both cases the uniform state of the 20 nm film in part 3 is unstable, and its capacitance gain of 3.3 no longer applies. These limits depend strongly on the assumed \(\xi\). For \(\epsilon_x=20\) with equal gradient energies along \(x\) and \(z\), the limit is 1.9 nm for \(\xi=0.25\) nm, 7.2 nm for \(\xi=1\) nm and 13.6 nm for \(\xi=2\) nm. The calculation does not decide whether the resulting domain pattern is hysteretic. That depends on how its walls move.
